# Floating gates of prescribed charge in Newton–Poisson solvers by bordering: test program

```python
"""
Result under test: a floating gate of prescribed charge Q is found by Newton
updates of the bordered system
    [A   b] [d_phi ]     [r]      A: interior Newton-Poisson matrix
    [b^T C] [d_phiF] = - [d]      b, C: coupling and self term of the gate
using two solves with A:  A p = -r,  A z = -b,  S = C + b.z,
    d_phiF = -(d + b.p)/S,   d_phi = p + z d_phiF.
r: interior residual, d: charge defect of the gate, S: its capacitance.
Units: V, nm, e; two-dimensional charges are per nm of gate length.
phi is measured from the intrinsic level, with the Fermi level at zero.
The cell is symmetric about x = 0 and only the half x > 0 is meshed.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import bmat, coo_matrix, csc_matrix, diags
from scipy.sparse.linalg import splu, spsolve
from scipy.special import ai_zeros, expit, spence

TEMP = 300.0
VT = const.k * TEMP / const.e
EPS0 = const.epsilon_0 / const.e * 1e-9            # e/(V nm)
EPS_SI, EPS_OX = 11.7 * EPS0, 3.9 * EPS0
HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
NA, NI = 3e17 * 1e-21, 1e10 * 1e-21                # nm^-3
ML, MT = 0.916, 0.190                              # silicon electron masses
NC = 12 * ((ML * MT**2)**(1 / 3) * VT / (4 * np.pi * HB))**1.5
EC = VT * np.log(NC / NI)                          # band edge above intrinsic
PHI_BODY = -VT * np.arcsinh(NA / (2 * NI))
# (confinement mass, valley count times in-plane density-of-states mass)
LADDERS = ((ML, 2 * MT), (MT, 4 * np.sqrt(ML * MT)))
NSTATES = 16
T_TUN, T_IPD, H_FG, W_FG, L_FG = 8.0, 12.0, 60.0, 50.0, 50.0
V_CG, N_EXCESS = 5.0, 200.0
Q_HALF = -N_EXCESS / (2 * L_FG)                    # e/nm on the half gate


def join(*pieces):
    return np.concatenate([p[:-1] for p in pieces[:-1]] + [pieces[-1]])


def make_device(m, planar=False):
    """Mesh and matrices; m refines all spacings, planar gives a 1D stack."""
    s = np.linspace(1, 0, 40 * m + 1)
    y = join(np.linspace(-200, -100, 8 * m + 1), -100 * (0.1 * s + 0.9 * s**3),
             np.linspace(0, 8, 8 * m + 1), np.linspace(8, 20, 6 * m + 1),
             np.linspace(20, 68, 12 * m + 1), np.linspace(68, 80, 6 * m + 1))
    x = np.array([0.0, 1.0]) if planar else join(
        np.linspace(0, 25, 10 * m + 1), np.linspace(25, 37, 5 * m + 1),
        np.linspace(37, 50, 4 * m + 1))
    X, Y = np.meshgrid(x, y, indexing="ij")
    dx, dy = np.diff(x)[:, None], np.diff(y)[None, :]
    xc, yc = x[:-1, None] + dx / 2, y[None, :-1] + dy / 2
    silicon = (yc < 0) & ((xc < 25) | (yc < -100))
    eps = np.where(silicon, EPS_SI, EPS_OX)
    idx = np.arange(X.size).reshape(X.shape)
    a, b, c, d = idx[:-1, :-1], idx[1:, :-1], idx[:-1, 1:], idx[1:, 1:]
    horiz, vert = eps * dy / (2 * dx), eps * dx / (2 * dy)
    i = np.concatenate([a.ravel(), c.ravel(), a.ravel(), b.ravel()])
    j = np.concatenate([b.ravel(), d.ravel(), c.ravel(), d.ravel()])
    g = np.concatenate([horiz.ravel(), horiz.ravel(), vert.ravel(), vert.ravel()])
    K = coo_matrix((np.concatenate([g, g, -g, -g]),
                    (np.concatenate([i, j, i, j]), np.concatenate([i, j, j, i]))),
                   shape=(X.size, X.size)).tocsr()
    vol = np.zeros(X.size)
    for corner in (a, b, c, d):
        np.add.at(vol, corner.ravel(), (silicon * dx * dy / 4).ravel())
    tol = 1e-9
    fg = ((X <= 25 + tol) & (Y >= 8 - tol) & (Y <= 68 + tol)).ravel()
    cg = ((Y >= 80 - tol) | ((X >= 37 - tol) & (Y >= 20 - tol))).ravel()
    body = (Y <= -200 + tol).ravel()
    free = np.flatnonzero(~(fg | cg | body))
    k_fg, k_cg = K @ fg.astype(float), K @ cg.astype(float)
    top = [np.flatnonzero(col > 0).max() for col in vol.reshape(X.shape)]
    return SimpleNamespace(x=x, y=y, shape=X.shape, K=K, vol=vol, fg=fg, cg=cg,
                           body=body, free=free, top=top, k_cg=k_cg,
                           K_ff=K[free][:, free].tocsc(), border=k_fg[free],
                           self_cap=k_fg[fg].sum(), fg0=np.flatnonzero(fg)[0])


# A charge model maps phi to (node charge q, -dq/dphi, energy with dE = -q dphi).
def background(dev, phi):
    p = NI * np.exp(np.clip(-phi / VT, -500, 500))
    return (dev.vol * (p - NA), dev.vol * p / VT,
            dev.vol @ (VT * p + NA * phi))


def classical(dev):
    def model(phi):
        q, stiff, energy = background(dev, phi)
        n = NI * np.exp(np.clip(phi / VT, -500, 500))
        return (q - dev.vol * n, stiff + dev.vol * n / VT,
                energy + VT * (dev.vol @ n))
    return model


def column_states(y, phi, mass):
    """Levels and |psi|^2 of a vertical silicon column with hard walls."""
    h = np.diff(y)
    w = (h[:-1] + h[1:]) / 2
    t = HB / mass
    diag = t * (1 / h[:-1] + 1 / h[1:]) / w + EC - phi[1:-1]
    off = -t / h[1:-1] / np.sqrt(w[:-1] * w[1:])
    level, vec = eigh_tridiagonal(diag, off)
    return level[:NSTATES], (vec[:, :NSTATES]**2 / w[:, None]).T


def frozen_states(dev, ref):
    """Subband charge: states computed at ref, occupation follows phi - ref."""
    pot = ref.reshape(dev.shape)
    amp = np.zeros((2 * NSTATES,) + dev.shape)
    lev = np.zeros_like(amp)
    for i, top in enumerate(dev.top):
        if pot[i, :top + 1].max() < 0:      # electrons below intrinsic density
            continue
        for k, (mass, dos) in enumerate(LADDERS):
            level, dens = column_states(dev.y[:top + 1], pot[i, :top + 1], mass)
            rows = slice(k * NSTATES, (k + 1) * NSTATES)
            amp[rows, i, 1:top] = dos * VT / (2 * np.pi * HB) * dens
            lev[rows, i, 1:top] = level[:, None]
    amp, lev = amp.reshape(2 * NSTATES, -1), lev.reshape(2 * NSTATES, -1)
    sites = np.flatnonzero(amp.sum(axis=0) > 0)
    amp, lev, vol = amp[:, sites], lev[:, sites], dev.vol[sites]

    def model(phi):
        q, stiff, energy = background(dev, phi)
        arg = np.minimum((phi[sites] - ref[sites] - lev) / VT, 500)
        q[sites] -= vol * (amp * np.logaddexp(0, arg)).sum(axis=0)
        stiff[sites] += vol * (amp * expit(arg)).sum(axis=0) / VT
        energy -= VT * (vol @ (amp * spence(1 + np.exp(arg))).sum(axis=0))
        return q, stiff, energy
    return model


def factor(dev, stiff):
    return splu(csc_matrix(dev.K_ff + diags(stiff[dev.free])),
                permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                options=dict(SymmetricMode=True))


def bordered_update(dev, stiff, resid, defect):
    lu = factor(dev, stiff)
    particular = lu.solve(-resid)
    response = lu.solve(-dev.border)
    cap = dev.self_cap + dev.border @ response
    dv = -(defect + dev.border @ particular) / cap
    return particular + dv * response, dv, cap, response


def solve(dev, v_cg, model, charge=None, v_fg=None, phi=None):
    """Newton with line search; give either the gate charge or its voltage."""
    phi = np.full(dev.vol.size, PHI_BODY) if phi is None else phi.copy()
    phi[dev.cg], phi[dev.body] = v_cg + EC, PHI_BODY
    floating = v_fg is None
    if not floating:
        phi[dev.fg] = v_fg + EC
    target = charge if floating else 0.0

    def evaluate(u):
        q, stiff, energy = model(u)
        flux = dev.K @ u
        return q, stiff, flux, 0.5 * (u @ flux) + energy - target * u[dev.fg0]

    state, history, cap, response = evaluate(phi), [], None, None
    for _ in range(300):
        q, stiff, flux, energy = state
        resid = (flux - q)[dev.free]
        step, dv, defect = np.zeros(phi.size), 0.0, 0.0
        if floating:
            defect = flux[dev.fg].sum() - charge
            step[dev.free], dv, cap, response = bordered_update(
                dev, stiff, resid, defect)
            step[dev.fg] = dv
        else:
            step[dev.free] = factor(dev, stiff).solve(-resid)
        slope = step[dev.free] @ resid + dv * defect
        t = 1.0
        while True:
            state = evaluate(phi + t * step)
            if state[3] <= energy + 1e-4 * t * slope + 1e-12 * (1 + abs(energy)):
                break
            t /= 2
            assert t > 1e-12, "line search failed"
        phi = phi + t * step
        size = np.abs(step).max()
        history.append((size, defect, t))
        if size < 1e-9:
            return SimpleNamespace(phi=phi, v_fg=phi[dev.fg0] - EC, cap=cap,
                                   charge=state[2][dev.fg].sum(),
                                   response=response, history=history)
    raise RuntimeError("Newton iteration did not converge")


def solve_quantum(dev, v_cg, charge=None, v_fg=None, phi=None):
    if phi is None:
        phi = solve(dev, v_cg, classical(dev), charge, v_fg).phi
    for outer in range(1, 61):
        model = frozen_states(dev, phi)
        sol = solve(dev, v_cg, model, charge, v_fg, phi)
        change = np.abs(sol.phi - phi).max()
        phi = sol.phi
        if change < 1e-6:
            sol.outer, sol.model = outer, model
            return sol
    raise RuntimeError("subband iteration did not converge")


def coupling_ratio(dev, sol):
    induced = dev.k_cg[dev.fg].sum() + sol.response @ dev.k_cg[dev.free]
    return -induced / sol.cap


# ---- two interior solves against one monolithic sparse solve
coarse = make_device(1)
rng = np.random.default_rng(1)
stiff = coarse.vol * rng.random(coarse.vol.size)
resid, defect = rng.normal(size=coarse.free.size), 0.7
step, dv, _, _ = bordered_update(coarse, stiff, resid, defect)
column = csc_matrix(coarse.border[:, None])
whole = bmat([[coarse.K_ff + diags(stiff[coarse.free]), column],
              [column.T, csc_matrix([[coarse.self_cap]])]], format="csc")
direct = spsolve(whole, -np.append(resid, defect))
err_block = np.abs(direct - np.append(step, dv)).max() / np.abs(direct).max()
assert err_block < 1e-9

# ---- classical cell: nested search, second start, derivatives
law = classical(coarse)
base = solve(coarse, V_CG, law, charge=Q_HALF)
count, last = [0], [None]


def excess_charge(v):
    s = solve(coarse, V_CG, law, v_fg=v, phi=last[0])
    last[0] = s.phi
    count[0] += len(s.history)
    return s.charge - Q_HALF


v_nested = brentq(excess_charge, -3.0, 5.0, xtol=1e-9)
err_nested = abs(v_nested - base.v_fg)
assert err_nested < 1e-7
guess = np.full(coarse.vol.size, 0.5)
guess[coarse.fg] = 6.0
other = solve(coarse, V_CG, law, charge=Q_HALF, phi=guess)
err_start = np.abs(other.phi - base.phi).max()
assert err_start < 1e-7
assert base.response.min() > -1e-12 and base.response.max() < 1 + 1e-12
dlt = 1e-4
up, dn = [solve(coarse, V_CG, law, v_fg=base.v_fg + s * dlt, phi=base.phi)
          for s in (1, -1)]
cap_fd = (up.charge - dn.charge) / (2 * dlt)
assert base.cap > 0 and abs(cap_fd / base.cap - 1) < 1e-4
up, dn = [solve(coarse, V_CG + s * dlt, law, charge=Q_HALF, phi=base.phi)
          for s in (1, -1)]
ratio_fd = (up.v_fg - dn.v_fg) / (2 * dlt)
ratio_z = coupling_ratio(coarse, base)
assert abs(ratio_fd / ratio_z - 1) < 1e-4

# ---- defect law (1-t) d and quadratic convergence
for run in (base, other):
    for (_, d0, t0), (_, d1, _) in zip(run.history, run.history[1:]):
        assert abs(d1 - (1 - t0) * d0) < 1e-9
    assert run.history[-1][0] <= run.history[-2][0]**2 / VT + 1e-10

# ---- planar stack against the first integral of the Poisson equation
V_PLANAR, SIGMA = 9.0, -N_EXCESS / (W_FG * L_FG)


def displacement(phi_s):
    def pressure(u):
        return VT * NI * (np.exp(u / VT) + np.exp(-u / VT)) + NA * u
    return np.sqrt(2 * EPS_SI * (pressure(phi_s) - pressure(PHI_BODY)))


def gate_phi(phi_s):
    return phi_s + displacement(phi_s) * T_TUN / EPS_OX


root = brentq(lambda u: EPS_OX / T_IPD * (gate_phi(u) - V_PLANAR - EC)
              + displacement(u) - SIGMA, PHI_BODY + 1e-3, 1.2, xtol=1e-13)
v_integral = gate_phi(root) - EC
planar_err = []
for m in (4, 8):
    stack = make_device(m, planar=True)
    v = solve(stack, V_PLANAR, classical(stack), charge=SIGMA).v_fg
    planar_err.append(v - v_integral)
assert abs(planar_err[1]) < 1e-3
assert 3 < planar_err[0] / planar_err[1] < 5

# ---- subband solver against the triangular well
stack, field = make_device(4, planar=True), 0.1
y_si = stack.y[:stack.top[0] + 1]
levels = column_states(y_si, 1 + field * y_si, ML)[0][:3] - (EC - 1)
airy = -ai_zeros(3)[0] * (HB / ML * field**2)**(1 / 3)
err_airy = np.abs(levels / airy - 1).max()
assert err_airy < 0.01

# ---- Schrodinger charge: floating solution against fixed gate voltage
q_coarse = solve_quantum(coarse, V_CG, charge=Q_HALF)
fixed = solve_quantum(coarse, V_CG, v_fg=q_coarse.v_fg)
err_fixed = abs(fixed.charge - Q_HALF)
assert err_fixed < 1e-4

# ---- worked example
cell = make_device(2)
semi = solve(cell, V_CG, classical(cell), charge=Q_HALF)
quant = solve_quantum(cell, V_CG, charge=Q_HALF, phi=semi.phi)
neutral = solve_quantum(cell, V_CG, charge=0.0)
dq = 5 / (2 * L_FG)
up, dn = [solve_quantum(cell, V_CG, charge=Q_HALF + s * dq, phi=quant.phi)
          for s in (1, -1)]
cap_true = 2 * dq / (up.v_fg - dn.v_fg)
up, dn = [solve_quantum(cell, V_CG + s * 0.05, charge=Q_HALF, phi=quant.phi)
          for s in (1, -1)]
ratio_true = (up.v_fg - dn.v_fg) / 0.1
fine = make_device(3)
v_fine = solve_quantum(fine, V_CG, charge=Q_HALF).v_fg
assert abs(v_fine - quant.v_fg) < 0.02


def middle(sol, model):
    """Tunnel-oxide field (V/nm) and electron sheet density (nm^-2) at x=0."""
    surface = sol.phi.reshape(cell.shape)[0, cell.top[0]]
    electrons = background(cell, sol.phi)[0] - model(sol.phi)[0]
    sheet = electrons.reshape(cell.shape)[0].sum() / (cell.x[1] / 2)
    return (sol.v_fg + EC - surface) / T_TUN, sheet, surface


f_tun, sheet, surf_q = middle(quant, quant.model)
f_neutral, sheet_neutral, _ = middle(neutral, neutral.model)
_, sheet_semi, surf_semi = middle(semi, classical(cell))
f_ipd = (V_CG - quant.v_fg) / T_IPD
peak_semi = NI * np.exp(surf_semi / VT)
pot0 = quant.phi.reshape(cell.shape)[0, :cell.top[0] + 1]
lev0 = column_states(cell.y[:cell.top[0] + 1], pot0, ML)[0]
tail = np.logaddexp(0, -lev0[-1] / VT) / np.logaddexp(0, -lev0[0] / VT)
assert tail < 1e-3

# ---- size of what the model leaves out
to_aF = const.e * 1e18
cap_cell = cap_true * 2 * L_FG                      # e/V
N_POLY, BARRIER, M_OX, RADIUS, GAP = 0.1, 3.1, 0.42, 5.0, 50.0
poly_drop = (EPS_OX * f_tun)**2 / (2 * EPS_SI * N_POLY)
leak_length = M_OX / ML * np.sqrt(HB / (M_OX * BARRIER))
penetration = leak_length * f_tun * EPS_OX / EPS_SI
rest = max(0.0, 1 - f_tun * T_TUN / BARRIER)
exponent = 4 / 3 * np.sqrt(M_OX / HB) * BARRIER**1.5 / f_tun / 2 * (1 - rest**1.5)
# WKB: 2*integral of sqrt(M_OX*U/HB) over the barrier
wkb = 4 / 3 * np.sqrt(M_OX / HB) * BARRIER**1.5 / f_tun * (1 - rest**1.5)
grid = (np.arange(20000) + 0.5) * T_TUN / 20000
wkb_sum = 2 * np.sqrt(M_OX / HB * np.maximum(BARRIER - f_tun * grid, 0)).sum() \
    * T_TUN / 20000
assert abs(wkb_sum / wkb - 1) < 1e-3
prefactor = const.e**2 / (16 * np.pi**2 * const.hbar * BARRIER * M_OX)
current = prefactor * (f_tun * 1e9)**2 * np.exp(-wkb)     # A/m^2
wait = const.e / (current * W_FG * L_FG * 1e-18)
crowding = (T_IPD / RADIUS) / np.log(1 + T_IPD / RADIUS)
neighbour = 2 * EPS_OX * H_FG * W_FG / GAP / cap_cell

print(f"temperature {TEMP:.0f} K, kT/e {1e3*VT:.3f} mV")
print(f"acceptors {NA*1e21:.1e} cm^-3, intrinsic density {NI*1e21:.1e} cm^-3")
print(f"conduction edge above intrinsic level {EC:.4f} eV")
print(f"body potential {PHI_BODY:.4f} V")
print(f"tunnel oxide {T_TUN:.0f} nm, interpoly oxide {T_IPD:.0f} nm")
print(f"gate width, length, height {W_FG:.0f}, {L_FG:.0f}, {H_FG:.0f} nm")
print(f"control gate {V_CG:.1f} V, excess electrons {N_EXCESS:.0f}")
print(f"interior unknowns, coarse/main/fine mesh {coarse.free.size}/"
      f"{cell.free.size}/{fine.free.size}")
print("-- tests, cell on coarse mesh, classical charge unless named")
print(f"two solves vs monolithic solve, relative difference {err_block:.1e}")
print(f"gate voltage bordered {base.v_fg:.6f} V, nested {v_nested:.6f} V")
print(f"factorisations: bordered {len(base.history)}, nested {count[0]}")
print(f"largest difference between two starts {err_start:.1e} V")
print(f"Schur complement {base.cap:.6f}, dQ/dV {cap_fd:.6f} e/(V nm), half cell")
print(f"coupling ratio from z {ratio_z:.6f}, by differences {ratio_fd:.6f}")
print(f"range of z {base.response.min():.1e} to {base.response.max():.4f}")
print("last Newton steps (V) " + " ".join(f"{h[0]:.1e}" for h in base.history[-4:]))
print("first step fractions t " + " ".join(f"{h[2]:.3g}" for h in base.history[:6]))
print("first charge defects (e/nm) "
      + " ".join(f"{h[1]:.2e}" for h in base.history[:6]))
print(f"planar stack at {V_PLANAR:.0f} V, {SIGMA:.2f} e/nm^2: "
      f"first integral {v_integral:.6f} V")
print(f"planar mesh errors {1e3*planar_err[0]:.4f}, {1e3*planar_err[1]:.4f} mV")
print(f"Airy level test, largest relative error {err_airy:.1e}")
print(f"Schrodinger charge read back at fixed gate voltage, error {err_fixed:.1e} e/nm")
print("-- worked example, main mesh")
print(f"gate voltage, classical charge {semi.v_fg:.4f} V")
print(f"gate voltage, Schrodinger charge {quant.v_fg:.4f} V")
print(f"shift by Schrodinger charge {1e3*(quant.v_fg-semi.v_fg):.1f} mV")
print(f"gate voltage on fine mesh {v_fine:.4f} V, "
      f"mesh shift {1e3*(v_fine-quant.v_fg):.2f} mV")
print(f"subband updates from classical start {quant.outer}")
print(f"neutral gate voltage {neutral.v_fg:.4f} V")
print(f"gate capacitance, true derivative {cap_cell*to_aF:.3f} aF")
print(f"gate capacitance, frozen states {quant.cap*2*L_FG*to_aF:.3f} aF")
print(f"coupling ratio, true {ratio_true:.4f}, "
      f"frozen states {coupling_ratio(cell, quant):.4f}")
print(f"tunnel-oxide field charged {10*f_tun:.3f}, neutral {10*f_neutral:.3f} MV/cm")
print(f"interpoly field {10*f_ipd:.3f} MV/cm")
print(f"channel sheet density charged {sheet*1e14:.3e}, "
      f"neutral {sheet_neutral*1e14:.3e} cm^-2")
print(f"classical sheet density charged {sheet_semi*1e14:.3e} cm^-2")
print(f"surface potential classical {surf_semi:.4f}, Schrodinger {surf_q:.4f} V")
print(f"classical surface density / band density of states {peak_semi/NC:.2f}")
print(f"lowest subband relative to Fermi level {1e3*lev0[0]:.1f} meV")
print("-- neglected effects")
print(f"gate depletion, underestimated by the full depletion formula, at {N_POLY*1e21:.0e} cm^-3: {1e3*poly_drop:.1f} mV")
print(f"wave penetration into oxide, underestimated with the heavy mass alone: {1e3*penetration:.1f} mV")
print(f"barrier {BARRIER} eV, oxide mass {M_OX}: WKB exponent {wkb:.1f}")
print(f"tunnelling time per electron from the band edge, too long for the higher lying subbands, {wait:.1e} s")
print(f"corner radius {RADIUS:.0f} nm, overestimated by the full cylinder formula: field factor {crowding:.2f}, "
      f"field {10*f_ipd*crowding:.2f} MV/cm")
print(f"next word lines at {GAP:.0f} nm: {100*neighbour:.1f} % of capacitance without end fringes")
print(f"one electron moves the gate by {1e3/cap_cell:.2f} mV")
print("OK")
```

Output:

```
temperature 300 K, kT/e 25.852 mV
acceptors 3.0e+17 cm^-3, intrinsic density 1.0e+10 cm^-3
conduction edge above intrinsic level 0.5618 eV
body potential -0.4451 V
tunnel oxide 8 nm, interpoly oxide 12 nm
gate width, length, height 50, 50, 60 nm
control gate 5.0 V, excess electrons 200
interior unknowns, coarse/main/fine mesh 1281/5100/11455
-- tests, cell on coarse mesh, classical charge unless named
two solves vs monolithic solve, relative difference 2.2e-15
gate voltage bordered 2.489880 V, nested 2.489880 V
factorisations: bordered 15, nested 35
largest difference between two starts 2.2e-14 V
Schur complement 2.374204, dQ/dV 2.374204 e/(V nm), half cell
coupling ratio from z 0.668255, by differences 0.668255
range of z 6.4e-09 to 0.8775
last Newton steps (V) 2.3e-03 8.3e-05 1.0e-07 1.5e-13
first step fractions t 1 0.25 1 1 1 1
first charge defects (e/nm) 2.00e+00 1.51e-14 1.84e-14 -3.11e-15 6.66e-15 2.31e-14
planar stack at 9 V, -0.08 e/nm^2: first integral 1.830374 V
planar mesh errors -0.0553, -0.0139 mV
Airy level test, largest relative error 1.4e-03
Schrodinger charge read back at fixed gate voltage, error 4.7e-11 e/nm
-- worked example, main mesh
gate voltage, classical charge 2.4867 V
gate voltage, Schrodinger charge 2.5286 V
shift by Schrodinger charge 41.9 mV
gate voltage on fine mesh 2.5273 V, mesh shift -1.26 mV
subband updates from classical start 8
neutral gate voltage 3.3859 V
gate capacitance, true derivative 37.333 aF
gate capacitance, frozen states 37.362 aF
coupling ratio, true 0.6778, frozen states 0.6773
tunnel-oxide field charged 2.959, neutral 3.970 MV/cm
interpoly field 2.060 MV/cm
channel sheet density charged 4.933e+12, neutral 7.141e+12 cm^-2
classical sheet density charged 5.222e+12 cm^-2
surface potential classical 0.6002, Schrodinger 0.7228 V
classical surface density / band density of states 4.41
lowest subband relative to Fermi level -4.9 meV
-- neglected effects
gate depletion, underestimated by the full depletion formula, at 1e+20 cm^-3: 31.5 mV
wave penetration into oxide, underestimated with the heavy mass alone: 7.7 mV
barrier 3.1 eV, oxide mass 0.42: WKB exponent 72.3
tunnelling time per electron from the band edge, too long for the higher lying subbands, 1.5e+16 s
corner radius 5 nm, overestimated by the full cylinder formula: field factor 1.96, field 4.04 MV/cm
next word lines at 50 nm: 11.1 % of capacitance without end fringes
one electron moves the gate by 4.29 mV
OK
```
